**Averaged and interpolated implant profiles**

Two Gaussian implant profiles of equal dose and equal straggle $s$, with ranges $d$ apart, average to a double peak when $d>2s$. Range means mean depth, and straggle means the standard deviation of depth. The program asserts this threshold on sample separations, the single-peak condition $d\le2\min(s_1,s_2)$ on random unequal pairs, and the width and central-height formulas. It also asserts the collision formulas against orbit integration and kinematics, then simulates boron entering amorphous silicon. Against the direct 100 keV profile, averaging the 50 and 150 keV profiles misplaces 0.547 of the dose, while a Gaussian with interpolated range and straggle misplaces 0.118. Averaging depths at equal dose fractions lowers this to 0.062, and pointwise averaging of the 95 and 105 keV profiles gives 0.011. The stopping inputs are rough, and crystal channelling is not simulated.

## Numerical verification

```python
# RESULT UNDER TEST: the mean of two implant profiles is not the profile at
# the middle energy. Equal Gaussians (same dose, same straggle s) with ranges
# d apart average to a double peak exactly when d > 2 s. Interpolating the
# range and the straggle gives one peak, close to a directly simulated implant.
# Symbols: energy in keV, length in nm; range = mean depth, straggle = standard
# deviation of depth; b = Z1 Z2 e^2 / (centre-of-mass energy); p = impact
# parameter; theta = centre-of-mass scattering angle.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm, skew

rng = np.random.default_rng(12345)


def count_maxima(f):
    return int(np.sum((f[1:-1] > f[:-2]) & (f[1:-1] >= f[2:])))


# ---------- averages of two Gaussians ----------
x = np.linspace(-6, 6, 12001)


def equal_mean(d):
    return 0.5 * (norm.pdf(x, -d / 2) + norm.pdf(x, d / 2))


for d in (0.5, 1.5, 1.95):
    assert count_maxima(equal_mean(d)) == 1
for d in (2.05, 2.5, 4.0):
    assert count_maxima(equal_mean(d)) == 2
    h = d / 2
    root = brentq(lambda y: y - h * np.tanh(h * y), 1e-3, h + 1)
    assert abs(abs(x[np.argmax(equal_mean(d))]) - root) < 2e-3

# any doses and straggles: one peak if d <= 2 min(s1, s2)
for _ in range(400):
    s1, s2 = rng.uniform(0.5, 2.0, 2)
    w = rng.uniform(0.05, 0.95)
    d = 1.96 * min(s1, s2) * rng.uniform(0.3, 1.0)
    y = np.linspace(-1, d + 1, 4001)
    assert count_maxima(w * norm.pdf(y, 0, s1)
                        + (1 - w) * norm.pdf(y, d, s2)) == 1
# exceeding that limit does not by itself force two peaks
y = np.linspace(-6, 9, 15001)
unequal = 0.5 * (norm.pdf(y, 0, 1) + norm.pdf(y, 2.2, 2))
assert count_maxima(unequal) == 1

print("Equal Gaussians: d/s, maxima, width factor, central ratio")
for d in (0.4, 1.0, 2.0, 3.0):
    var = quad(lambda t: t * t * 0.5 * (norm.pdf(t, -d / 2)
               + norm.pdf(t, d / 2)), -12, 12, limit=200)[0]
    ratio = norm.pdf(d / 2) / norm.pdf(0)
    assert abs(var - (1 + d * d / 4)) < 1e-7
    assert abs(ratio - np.exp(-d * d / 8)) < 1e-12
    # coarser grid: the top at d = 2 is flat to fourth order, and steps of
    # 0.01 keep its fall well above rounding error
    n_max = count_maxima(equal_mean(d)[::10])
    print(f"  {d:.1f}  {n_max}  {np.sqrt(var):.3f}  {ratio:.3f}")
f3 = equal_mean(3.0)
print(f"Valley/peak at d = 3 s: {f3[6000] / f3.max():.3f}")

# ---------- slowing-down model: boron in amorphous silicon ----------
Z1, Z2, M1, M2 = 5, 14, 11.0, 28.0
atom_density = 50.0                       # per nm^3, rough
screen_radius = 0.015                     # nm, rough
k_el = 0.030                              # keV^(1/2)/nm: 300 eV/nm at 100 keV
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / 1e3   # keV nm
mean_flight = 1 / (atom_density * np.pi * screen_radius**2)
max_transfer = 4 * M1 * M2 / (M1 + M2)**2


def collision_b(energy):
    return Z1 * Z2 * e2 / (energy * M2 / (M1 + M2))


def half_angle_sin2(p2, b):
    return 1 / (1 + 4 * p2 / b**2)


def lab_cosine(fraction):                 # fraction = energy transfer / energy
    return (1 - (1 + M2 / M1) * fraction / 2) / np.sqrt(1 - fraction)


def nuclear_stopping(energy):             # keV/nm
    b = collision_b(energy)
    return (atom_density * np.pi * b**2 / 4 * max_transfer * energy
            * np.log(1 + (2 * screen_radius / b)**2))


# Coulomb deflection from the classical orbit integral
for b, p in ((1.0, 0.4), (1.0, 1.0), (1.0, 3.0)):
    u_top = (-b + np.sqrt(b * b + 4 * p * p)) / (2 * p * p)

    def orbit(w):
        u = u_top * (1 - w * w)
        return 2 * p * u_top * w / np.sqrt(1 - b * u - p * p * u * u)

    theta = np.pi - 2 * quad(orbit, 0, 1)[0]
    assert abs(np.sin(theta / 2)**2 - half_angle_sin2(p * p, b)) < 1e-6
    # laboratory angle from adding the centre-of-mass velocity
    lab = np.arctan2(np.sin(theta), np.cos(theta) + M1 / M2)
    fraction = max_transfer * np.sin(theta / 2)**2
    assert abs(np.cos(lab) - lab_cosine(fraction)) < 1e-6
for energy in (10.0, 100.0):
    direct = quad(lambda p: atom_density * 2 * np.pi * p * max_transfer
                  * energy * half_angle_sin2(p * p, collision_b(energy)),
                  0, screen_radius, epsabs=1e-13, limit=200)[0]
    assert abs(direct / nuclear_stopping(energy) - 1) < 1e-6
path = quad(lambda e: 1 / (k_el * np.sqrt(e)), 2, 100)[0]
assert abs(path - 2 * (10 - np.sqrt(2)) / k_el) < 1e-6


def implant(start_energy, n_ions=200000, stop_energy=2.0):
    """Final depths of the ions that stay in the target."""
    energy = np.full(n_ions, float(start_energy))
    depth, cosine = np.zeros(n_ions), np.ones(n_ions)
    final = []
    while energy.size:
        flight = rng.exponential(mean_flight, energy.size)
        reach = 2 * (np.sqrt(energy) - np.sqrt(stop_energy)) / k_el
        halts = flight >= reach
        depth = depth + cosine * np.minimum(flight, reach)
        inside = depth > 0
        final.append(depth[halts & inside])
        go = inside & ~halts
        energy = (np.sqrt(energy[go]) - k_el * flight[go] / 2)**2
        depth, cosine = depth[go], cosine[go]
        p2 = screen_radius**2 * rng.random(energy.size)
        fraction = max_transfer * half_angle_sin2(p2, collision_b(energy))
        turn = np.clip(lab_cosine(fraction), -1, 1)
        azimuth = 2 * np.pi * rng.random(energy.size)
        cosine = cosine * turn + (np.sqrt(np.maximum(0, 1 - cosine**2))
                                  * np.sqrt(1 - turn**2) * np.cos(azimuth))
        cosine = np.clip(cosine, -1, 1)
        energy = energy * (1 - fraction)
        alive = energy > stop_energy
        final.append(depth[~alive])
        energy, depth, cosine = energy[alive], depth[alive], cosine[alive]
    return np.concatenate(final)


bin_width = 20.0
edges = np.arange(0, 1001, bin_width)
centres = 0.5 * (edges[1:] + edges[:-1])


def profile(depths):                      # fraction of retained dose per bin
    return np.histogram(depths, edges)[0] / depths.size


def misplaced(f, g):
    return 0.5 * np.sum(np.abs(f - g))


def dip(f):                               # deepest valley / highest peak
    left = np.maximum.accumulate(f)
    right = np.maximum.accumulate(f[::-1])[::-1]
    return np.max(np.minimum(left, right) - f) / f.max()


def depth_at_fraction(depths, q):         # one full sort, then interpolation
    ordered = np.sort(depths)
    return np.interp(q, (np.arange(ordered.size) + 0.5) / ordered.size, ordered)


ions = {e: implant(e) for e in (50, 95, 100, 105, 150)}
R = {e: v.mean() for e, v in ions.items()}
S = {e: v.std() for e, v in ions.items()}
true = profile(ions[100])
averaged = 0.5 * (profile(ions[50]) + profile(ions[150]))
R_int, S_int = (R[50] + R[150]) / 2, (S[50] + S[150]) / 2
gauss = np.diff(norm.cdf(edges, R_int, S_int))
q = (np.arange(200000) + 0.5) / 200000
shape = profile(0.5 * (depth_at_fraction(ions[50], q)
                       + depth_at_fraction(ions[150], q)))
fine = 0.5 * (profile(ions[95]) + profile(ions[105]))

second = 0.5 * (np.mean(ions[50]**2) + np.mean(ions[150]**2))
S_avg = np.sqrt(second - R_int**2)
gap = R[150] - R[50]
assert abs(S_avg**2 / ((S[50]**2 + S[150]**2) / 2 + gap**2 / 4) - 1) < 1e-9
z = np.linspace(0, 1000, 10001)
assert count_maxima(norm.pdf(z, R[50], S[50])
                    + norm.pdf(z, R[150], S[150])) == 2
assert dip(averaged) > 0.10 and dip(true) < 0.03 and dip(gauss) < 1e-9
assert abs(R_int - R[100]) < 0.2 * S[100]
assert abs(S_int / S[100] - 1) < 0.15
assert misplaced(gauss, true) < 0.6 * misplaced(averaged, true)
assert misplaced(shape, true) < misplaced(gauss, true)
assert misplaced(fine, true) < 0.04       # includes counting noise

dose, background = 1e14, 1e17             # cm^-2, cm^-3
to_conc = dose * 1e7 / bin_width          # bin fraction -> cm^-3


def depth_at_background(f):
    c = f * to_conc
    i = np.where(c >= background)[0][-1]
    low = max(c[i + 1], 1e-3 * background)
    return centres[i] + bin_width * np.log(c[i] / background) / np.log(c[i] / low)


depth_true, depth_avg, depth_int = map(depth_at_background,
                                       (true, averaged, gauss))
assert abs(depth_avg - depth_true) > abs(depth_int - depth_true)

print(f"Inputs: dose {dose:.0e} cm^-2, screening radius {screen_radius} nm")
print(f"Si density {atom_density:.0f} nm^-3, masses {M1:.0f} and {M2:.0f} u")
print(f"Electronic stopping at 100 keV: {1e3 * k_el * 10:.0f} eV/nm")
print(f"Nuclear stopping at 100 keV: {1e3 * nuclear_stopping(100.):.1f} eV/nm")
print(f"Mean flight between collisions: {mean_flight:.1f} nm")
for e in (50, 100, 150):
    print(f"{e} keV: range {R[e]:.1f} nm, straggle {S[e]:.1f} nm, "
          f"skewness {skew(ions[e]):.2f}, retained {ions[e].size / 2e5:.4f}")
print(f"Range gap 50-150 keV: {gap:.1f} nm = {gap / S_int:.2f} mean straggles")
print(f"Interpolated: range {R_int:.1f} nm, straggle {S_int:.1f} nm")
print(f"Straggle of averaged profile: {S_avg:.1f} nm")
print(f"Valley depth/highest peak: averaged {dip(averaged):.3f}, "
      f"direct {dip(true):.3f} (noise)")
for name, f in (("averaged", averaged), ("direct", true)):
    print(f"Highest bin, {name}: {f.max() * to_conc:.2e} cm^-3 "
          f"at {centres[np.argmax(f)]:.0f} nm")
print("Concentration at direct mean range (cm^-3):")
for name, f in (("direct", true), ("averaged", averaged),
                ("interpolated Gaussian", gauss)):
    print(f"  {name}: {np.interp(R[100], centres, f) * to_conc:.2e}")
print(f"Depth at {background:.0e} cm^-3: direct {depth_true:.0f} nm, "
      f"averaged {depth_avg:.0f} nm, interpolated {depth_int:.0f} nm")
print("Misplaced dose fraction against direct 100 keV profile:")
for name, f in (("averaged 50/150 keV", averaged),
                ("interpolated Gaussian", gauss),
                ("equal-fraction interpolation", shape),
                ("averaged 95/105 keV", fine)):
    print(f"  {name}: {misplaced(f, true):.3f}")
slope = gap / 100
print(f"Range slope: {slope:.2f} nm/keV")
print(f"Equal-Gaussian table spacing for double peak: {2 * S_int / slope:.0f} keV")
drop_gap = np.sqrt(-8 * np.log(0.98)) * S_int
print(f"Table spacing for 2% central loss: {drop_gap / slope:.0f} keV")

# ---------- sizes of neglected effects ----------
print("Neglected effects at 100 keV:")
print(f"  Gaussian part outside surface: {norm.cdf(0, R_int, S_int):.1e}")
bohr = 4 * np.pi * Z1**2 * Z2 * e2**2 * atom_density      # keV^2/nm
kev_per_u = 0.5 * const.atomic_mass * (const.alpha * const.c)**2 / const.e / 1e3


def range_variance_rate(energy):
    chi = energy / (M1 * kev_per_u) / Z2
    reduction = (1.36 * np.sqrt(chi) - 0.016 * chi**1.5) / 2
    stopping = k_el * np.sqrt(energy) + nuclear_stopping(energy)
    return bohr * reduction / stopping**3


el_spread = np.sqrt(quad(range_variance_rate, 2, 100)[0])
print(f"  electronic straggling: {el_spread:.1f} nm; "
      f"total straggle {np.hypot(S[100], el_spread):.1f} nm")
later = implant(100, stop_energy=1.0)
print(f"  stop at 1 not 2 keV: range {later.mean() - R[100]:+.1f} nm, "
      f"straggle {later.std() - S[100]:+.1f} nm")
row_spacing = 0.543                       # nm, silicon <100> row, rough
angle = np.degrees(np.sqrt(2 * Z1 * Z2 * e2 / (100 * row_spacing)))
print(f"  channelling angle, high-energy formula (overestimate here): {angle:.1f} deg (usual tilt about 7 deg)")
print(f"  electronic-only channelled depth: {2 * 10 / k_el:.0f} nm")
diffusivity = 1e-14                       # cm^2/s near 1000 C, rough
for seconds in (10, 1800):
    spread = np.sqrt(2 * diffusivity * seconds) * 1e7
    print(f"  diffusion, D = {diffusivity:.0e} cm^2/s, {seconds} s: "
          f"{spread:.1f} nm")
print("no test failed")
```

Running it gives:

```
Equal Gaussians: d/s, maxima, width factor, central ratio
  0.4  1  1.020  0.980
  1.0  1  1.118  0.882
  2.0  1  1.414  0.607
  3.0  2  1.803  0.325
Valley/peak at d = 3 s: 0.642
Inputs: dose 1e+14 cm^-2, screening radius 0.015 nm
Si density 50 nm^-3, masses 11 and 28 u
Electronic stopping at 100 keV: 300 eV/nm
Nuclear stopping at 100 keV: 38.4 eV/nm
Mean flight between collisions: 28.3 nm
50 keV: range 156.5 nm, straggle 55.6 nm, skewness -0.18, retained 0.9908
100 keV: range 292.3 nm, straggle 77.0 nm, skewness -0.64, retained 0.9968
150 keV: range 412.8 nm, straggle 89.8 nm, skewness -0.90, retained 0.9984
Range gap 50-150 keV: 256.3 nm = 3.53 mean straggles
Interpolated: range 284.6 nm, straggle 72.7 nm
Straggle of averaged profile: 148.3 nm
Valley depth/highest peak: averaged 0.481, direct 0.000 (noise)
Highest bin, averaged: 3.68e+18 cm^-3 at 170 nm
Highest bin, direct: 5.64e+18 cm^-3 at 310 nm
Concentration at direct mean range (cm^-3):
  direct: 5.24e+18
  averaged: 8.03e+17
  interpolated Gaussian: 5.42e+18
Depth at 1e+17 cm^-3: direct 471 nm, averaged 593 nm, interpolated 491 nm
Misplaced dose fraction against direct 100 keV profile:
  averaged 50/150 keV: 0.547
  interpolated Gaussian: 0.118
  equal-fraction interpolation: 0.062
  averaged 95/105 keV: 0.011
Range slope: 2.56 nm/keV
Equal-Gaussian table spacing for double peak: 57 keV
Table spacing for 2% central loss: 11 keV
Neglected effects at 100 keV:
  Gaussian part outside surface: 4.5e-05
  electronic straggling: 13.2 nm; total straggle 78.1 nm
  stop at 1 not 2 keV: range +0.5 nm, straggle +1.0 nm
  channelling angle, high-energy formula (overestimate here): 3.5 deg (usual tilt about 7 deg)
  electronic-only channelled depth: 667 nm
  diffusion, D = 1e-14 cm^2/s, 10 s: 4.5 nm
  diffusion, D = 1e-14 cm^2/s, 1800 s: 60.0 nm
no test failed
```
